# Inverse-Root Edge Flux in Diffusion-Limited Etching Beside a Coplanar Mask

## The situation

A crystal wafer, partly covered by a thin inert film, is lowered into an etchant that attacks the bare surface as fast as molecules arrive. Far from the film, each patch of crystal draws on the liquid above it. Near the film's edge it also draws on the liquid above the mask, which nothing else consumes. The crystal therefore dissolves faster near the edge, and a trench begins to form there. How strong is this enhancement while the surface is still flat?

Let the liquid fill $y>0$. The plane $y=0$ is mask for $x<0$ and crystal for $x>0$, and nothing varies along the edge. The etchant has constant diffusivity $D$ and initial concentration $c_0$. There is no flow, and the surface has not yet moved appreciably. The concentration obeys

$$\frac{\partial c}{\partial t}=D\nabla^2c,\qquad c(x,y,0)=c_0, \tag{1}$$

$$c=0\ \ (y=0,\ x>0),\qquad \frac{\partial c}{\partial y}=0\ \ (y=0,\ x<0). \tag{2}$$

The first condition in (2) expresses diffusion limitation: the reaction removes every molecule that reaches the crystal. The flux into the crystal, counted positive, is $J=D\,\partial c/\partial y$ at $y=0$.

The result to be derived is that, at each $t>0$ and for $x\ll\sqrt{Dt}$,

$$J(x,t)\simeq\frac{c_0D^{3/4}t^{-1/4}}{\Gamma(3/4)\sqrt{\pi x}}. \tag{3}$$

The order of limits matters. At a fixed $x$ and sufficiently early time, the edge has not yet been felt and the flux is uniform. The inverse-root zone spreads outward from the edge as $\sqrt{Dt}$.

## The exponent from local geometry

Use polar coordinates about the edge, with $\theta=0$ on the crystal and $\theta=\pi$ on the mask. Very near the edge, the largest derivatives in (1) must balance among themselves, so the leading part of $c$ is harmonic. A separated solution $r^\lambda\sin\lambda\theta$ vanishes on the crystal. Zero flux through the mask requires $\cos\lambda\pi=0$, so $\lambda=n+\tfrac12$. A bounded concentration excludes negative $\lambda$, and the leading term is

$$c\simeq A\sqrt r\,\sin\frac{\theta}{2}. \tag{4}$$

On the crystal, $\partial/\partial y=(1/r)\,\partial/\partial\theta$, hence

$$J\simeq\frac{D}{x}\,A\sqrt x\,\frac12=\frac{DA}{2\sqrt x}. \tag{5}$$

The concentration is finite; its gradient diverges. The amplitude $A$ depends on time and on the whole diffusion field, so a complete solution is needed to show that it is not zero.

## The transient problem

Define $C(x,y,s)=\int_0^\infty e^{-st}c\,dt$, with $s>0$, and $k=\sqrt{s/D}$. Integrating the time derivative by parts gives $sC-c_0$, so (1) becomes

$$\nabla^2C-k^2C=-\frac{c_0}{D}. \tag{6}$$

The source is constant, so the derivative $W=\partial C/\partial x$ satisfies a homogeneous equation:

$$\nabla^2W=k^2W. \tag{7}$$

Since $C=0$ all along the crystal, $W=0$ there. Since $\partial C/\partial y=0$ all along the mask, $\partial W/\partial y=0$ there. Far from the edge, $C$ no longer depends on $x$, so $W$ decays.

Equation (4) fixes the singularity that $W$ may have. With $z=x+iy$, $\sqrt r\sin(\theta/2)=\mathrm{Im}\,z^{1/2}$, whose $x$-derivative is $\mathrm{Im}\,\tfrac12z^{-1/2}=-\tfrac12r^{-1/2}\sin(\theta/2)$. The source in (6) adds $-c_0y^2/(2D)$ to the local expansion; this meets both boundary conditions and has no $x$-derivative. Thus $W$ diverges at most as $r^{-1/2}$.

Try $W=r^{-1/2}g(r)\sin(\theta/2)$. The radial derivatives are

$$\begin{aligned}
(r^{-1/2}g)'&=r^{-1/2}g'-\tfrac12r^{-3/2}g,\\
(r^{-1/2}g)''&=r^{-1/2}g''-r^{-3/2}g'+\tfrac34r^{-5/2}g.
\end{aligned}$$

The Laplacian is the second line, plus the first divided by $r$, minus $\tfrac14r^{-5/2}g$ from the angular part. The $g'$ terms cancel, and the coefficients of $g$ add to $\tfrac34-\tfrac12-\tfrac14=0$. Equation (7) reduces to $g''=k^2g$. The decaying solution gives

$$W=-B\,\frac{e^{-kr}}{\sqrt r}\sin\frac{\theta}{2}. \tag{8}$$

No other solution is possible. Choose $B$ to match the singular part of the true $W$, and let $V$ be the difference between the true $W$ and (8). Then $V$ satisfies (7), the same boundary conditions and decay, and its expansion at the edge starts no lower than $r^{1/2}$. Multiply $\nabla^2V=k^2V$ by $V$ and integrate by parts. The boundary terms vanish, including that from a small semicircle around the edge, leaving $\int(|\nabla V|^2+k^2V^2)\,dx\,dy=0$. Hence $V=0$.

### Fixing the amplitude

Far over the mask the liquid is undisturbed, so $C=c_0/s$. At the edge $C=0$. Along the mask $\sin(\theta/2)=1$, and the total drop is

$$\frac{c_0}{s}=B\int_0^\infty\frac{e^{-kr}}{\sqrt r}\,dr
=B\sqrt{\frac{\pi}{k}},\qquad
B=\frac{c_0}{s}\sqrt{\frac{k}{\pi}}. \tag{9}$$

The integral follows from $r=u^2/k$, which turns it into $(2/\sqrt k)\int_0^\infty e^{-u^2}du$. Stopping at distance $d$ from the edge gives the concentration on the mask:

$$C(-d,0,s)=\frac{c_0}{s}\,\mathrm{erf}\sqrt{kd}. \tag{10}$$

This is the reservoir feeding the edge: liquid over the mask is depleted out to a distance of order $\sqrt{Dt}$.

### Flux at every distance

On the crystal, (8) gives

$$\frac{\partial}{\partial x}\frac{\partial C}{\partial y}
=\frac{\partial W}{\partial y}
=\frac1x\frac{\partial W}{\partial\theta}\bigg|_{\theta=0}
=-\frac B2x^{-3/2}e^{-kx}. \tag{11}$$

For $x\to\infty$ the problem is one-dimensional, with $C=(c_0/s)(1-e^{-ky})$ and $\partial C/\partial y=kc_0/s$. Integrating (11) inward from there,

$$\frac{\partial C}{\partial y}=\frac{kc_0}{s}+\frac B2\int_x^\infty v^{-3/2}e^{-kv}\,dv.$$

Integration by parts yields

$$\int_x^\infty v^{-3/2}e^{-kv}dv
=\frac{2e^{-kx}}{\sqrt x}-2k\int_x^\infty\frac{e^{-kv}}{\sqrt v}dv
=\frac{2e^{-kx}}{\sqrt x}-2\sqrt{\pi k}\,\mathrm{erfc}\sqrt{kx}.$$

By (9), $B\sqrt{\pi k}=kc_0/s$. The uniform term therefore combines with $-\mathrm{erfc}$ to make $\mathrm{erf}$:

$$\frac{\partial C}{\partial y}\bigg|_{y=0}
=\frac{kc_0}{s}\left[\mathrm{erf}\sqrt{kx}+\frac{e^{-kx}}{\sqrt{\pi kx}}\right]. \tag{12}$$

### The two limits

Times of order $t$ correspond to $s$ of order $1/t$, so $kx$ measures $x/\sqrt{Dt}$. When it is large, the bracket tends to 1. Inverting $D\,kc_0/s=c_0\sqrt D\,s^{-1/2}$ gives the uniform flux

$$J_\infty=c_0\sqrt{\frac{D}{\pi t}}. \tag{13}$$

When $kx$ is small, $\mathrm{erf}\sqrt{kx}\simeq2\sqrt{kx/\pi}=2kx/\sqrt{\pi kx}$ and $e^{-kx}\simeq1-kx$. The bracket becomes $(1+kx)/\sqrt{\pi kx}$, and the transformed flux is

$$\frac{c_0}{\sqrt{\pi x}}\left[D^{3/4}s^{-3/4}+xD^{1/4}s^{-1/4}\right].$$

The inverse transform of $s^{-a}$ is $t^{a-1}/\Gamma(a)$. Therefore

$$J=\frac{c_0D^{3/4}t^{-1/4}}{\Gamma(3/4)\sqrt{\pi x}}
\left[1+\frac{\Gamma(3/4)}{\Gamma(1/4)}\frac{x}{\sqrt{Dt}}+\cdots\right]. \tag{14}$$

The first term is (3). Its coefficient is positive, so the divergence is present at every $t>0$ in this model. Dividing by (13) gives a useful form:

$$\frac{J}{J_\infty}\simeq\frac{1}{\Gamma(3/4)}\left(\frac{\sqrt{Dt}}{x}\right)^{1/2}. \tag{15}$$

### The total excess is finite

Since $x^{-1/2}$ is integrable, the edge adds only a finite amount to the rate of consumption. Subtract the uniform part from (12), integrate over the crystal and put $u=kx$:

$$\frac{c_0}{s}\int_0^\infty\left[-\mathrm{erfc}\sqrt u+\frac{e^{-u}}{\sqrt{\pi u}}\right]du
=\frac{c_0}{s}\left(-\frac12+1\right)=\frac{c_0}{2s}.$$

Multiplication by $D$ and inversion give an excess consumption rate $Dc_0/2$ per unit edge length, independent of time. The enhanced strip widens as $\sqrt t$ while its excess flux falls as $1/\sqrt t$.

## A steady diffusion layer

In a stirred bath the depleted region stops growing. Model this by a still layer of thickness $\delta$, with $c=c_0$ at $y=\delta$. After several times $\delta^2/D$ the concentration is harmonic. Then $q=\partial c/\partial y+i\,\partial c/\partial x$ is an analytic function of $z$, and the solution is

$$q(z)=\frac{c_0}{\delta}\,\frac{1}{\sqrt{1-e^{-\pi z/\delta}}}. \tag{16}$$

The conditions can be checked one by one. On the crystal the root is real, so $\partial c/\partial x=0$ and $c$ is constant. On the mask the quantity under the root is negative, $q$ is imaginary, and $\partial c/\partial y=0$. At $y=\delta$ the exponential becomes $-e^{-\pi x/\delta}$, so $q$ is real and $c$ is constant there too. As $x\to\infty$, $q\to c_0/\delta$, which makes the difference between the two constants $c_0$. The flux is

$$J=\frac{Dc_0}{\delta}\frac{1}{\sqrt{1-e^{-\pi x/\delta}}}
\simeq\frac{Dc_0}{\sqrt{\pi\delta x}}\quad(x\ll\delta). \tag{17}$$

The exponent is the same; only the amplitude has changed, as (5) allows. The edge amplitudes in (3) and (17) are equal when $t=\delta^2/[D\,\Gamma(3/4)^4]$, which marks the changeover.

The excess is again finite. With $w=\sqrt{1-e^{-\pi x/\delta}}$, $dx=(2\delta/\pi)\,w\,dw/(1-w^2)$, and

$$\int_0^\infty\left(J-\frac{Dc_0}{\delta}\right)dx
=\frac{2Dc_0}{\pi}\int_0^1\frac{dw}{1+w}
=\frac{2\ln2}{\pi}Dc_0. \tag{18}$$

## Example: GaAs in dilute bromine-methanol

Take $D=1.5\times10^{-5}$ cm²/s, $c_0=0.010$ mol/L and $\delta=50$ µm, with three Br₂ consumed per GaAs. The diffusivity and layer thickness are rough values. A nominal lattice constant $a=0.565$ nm is taken as input; with four GaAs units per cubic cell, the molar volume is $V_m=N_Aa^3/4=27.15$ cm³/mol. The digits kept below serve to compare formulas with computation, not to predict a real etch rate. The surface recedes at $V_mJ/3=\beta J/c_0$, where

$$\beta=\frac{V_mc_0}{3}=\frac{27.15\times1.0\times10^{-5}}{3}=9.05\times10^{-5}.$$

This small number, the crystal volume removed per volume of liquid exhausted, is why a flat stage exists at all.

**Early stage.** At $t=0.10$ s, $\sqrt{Dt}=12.25$ µm. This is well below $\delta$, so the layer's top has little influence. Equation (13) gives a rate of 6.25 nm/s far from the edge. At $x=1$ µm, (15) gives

$$6.25\times\frac{\sqrt{12.25}}{1.2254}\simeq17.9\ \text{nm/s}.$$

The correction in (14) is $0.338/12.25=2.8\%$, raising this to 18.4 nm/s, in agreement with numerical inversion of (12). At 10 µm the edge law gives 5.65 nm/s against the full 7.33 nm/s: that point is outside the inverse-root zone.

A finite-volume solution of (1) and (2) on a Cartesian grid, with $c=c_0$ held at $y=\delta$, tests these results. The solver has no square root built in; only the interpolation of the flux between neighbouring cells uses $J\sqrt x$. It gives 18.37 nm/s at 1 µm and a logarithmic slope of $-0.4975$ between 0.1 and 0.5 µm. The exact slope over that range is $-0.493$, because the correction in (14) grows with $x$; the grid value is off by about 0.004. Its edge excess is $0.4993\,Dc_0$, against the derived $0.5\,Dc_0$. At 0.25 µm the flux at 0.05 s is 1.193 times that at 0.1 s; the $t^{-1/4}$ law predicts $2^{1/4}=1.189$.

**Steady layer.** Here $\delta^2/D=1.67$ s, and the edge amplitudes cross at $1.67/1.2254^4\simeq0.74$ s. The far rate is $\beta D/\delta=2.715$ nm/s. At 1 µm the edge law (17) gives $2.715\sqrt{50/\pi}=10.8$ nm/s, and the full formula 11.0 nm/s (0.66 µm/min). At 50 µm the full rate is 2.78 nm/s, within about 2% of the far value.

After 5 s the computed depths are 58.3 nm at 1 µm (grid error about 0.1 nm), 27.9 nm at 5 µm and 15.1 nm far away. The last number can be checked. Steady etching gives $2.715\times5=13.6$ nm. To find the start-up contribution, multiply the one-dimensional diffusion equation by $1-y/\delta$ and integrate over the layer:

$$\frac{d}{dt}\int_0^\delta\left(1-\frac y\delta\right)c\,dy=-J+\frac{Dc_0}{\delta}.$$

The integral starts at $c_0\delta/2$ and ends, for $c=c_0y/\delta$, at $c_0\delta/6$. The extra dose is therefore $c_0\delta/3$, or a depth $\beta\delta/3=1.5$ nm. The sum is 15.1 nm.

## Where the divergence stops

**Recession.** In the early stage, integrating (3) over time gives a depth

$$h=\frac{4\beta D^{3/4}t^{3/4}}{3\,\Gamma(3/4)\sqrt{\pi x}}. \tag{19}$$

The flat-surface calculation needs $h\ll x$. Setting $h=\epsilon x$ in (19) yields

$$\frac{x}{\sqrt{Dt}}=\left[\frac{4\beta}{3\sqrt\pi\,\Gamma(3/4)\,\epsilon}\right]^{2/3}. \tag{20}$$

For $\epsilon=0.1$ this is about 0.007, or 0.08 µm at 0.1 s, provided absorption is still perfect that close to the edge. A finite surface rate $k_s$, treated next, lowers the flux there and narrows the strip when $D/k_s$ is comparable to or larger than this distance, as for both rates assumed below; a much faster surface instead raises the flux there by a few percent. After 5 s, in the layer, the computed depth reaches 10% of $x$ at 0.70 µm. Closer in, the etched profile and the undercut beneath the mask change the diffusion geometry, and (17) no longer describes the flux reliably.

**Finite surface rate.** A real reaction has $J=k_sc$ at the crystal, with finite $k_s$. Since $c\le c_0$, the flux cannot exceed $k_sc_0$. With $\ell=D/k_s$, the boundary condition is $c=\ell\,\partial c/\partial y$, and perfect absorption fails for $x\lesssim\ell$.

For $x\gg\ell$, write $c=A\sqrt r\sin(\theta/2)+c_1$, holding $A$ fixed. To first order, (5) requires $c_1=\ell A/(2\sqrt x)$ on the crystal, with zero flux on the mask. A harmonic function meeting both conditions is

$$c_1=\frac{\ell A}{2\sqrt r}\left[\cos\frac\theta2-\frac1\pi\left(\theta\cos\frac\theta2-\ln\frac r\ell\,\sin\frac\theta2\right)+b\sin\frac\theta2\right]. \tag{21}$$

At $\theta=\pi$, the angular derivatives of the first two terms are $-\tfrac12$ and $+\tfrac12$, and those of the sine terms vanish. The constant $b$ is set by the region $r\sim\ell$. Differentiating at $\theta=0$ gives

$$\frac{J}{J_{\rm ideal}}=1+\frac{\ell}{x}\left[\frac{1}{2\pi}\ln\frac x\ell+b'\right],\qquad b'=\frac b2-\frac1\pi. \tag{22}$$

For sufficiently large $x/\ell$, with $x$ still well below $\delta$ or $\sqrt{Dt}$, the correction is positive: etchant not consumed at the edge reacts farther out. The steady-layer computation shows this. For an assumed $k_s=1.0$ cm/s, $\ell=0.15$ µm and the flux at 1 µm is 1.054 times the ideal value. The grid cell next to the edge etches at about 49 nm/s, far below the cap of 905 nm/s. For $k_s=0.1$ cm/s, $\ell=1.5$ µm, the point at 1 µm lies where perfect absorption fails, and the ratio is 0.890. The edge rate is then about 15 nm/s.

Finite $k_s$ also limits the earliest times: diffusion control requires $\sqrt{Dt}\gg\ell$.

**Mask thickness.** If crystal and inert wall enclose a liquid angle $\alpha$, the argument leading to (4) gives $c\propto r^{\pi/(2\alpha)}$ and $J\propto x^{\pi/(2\alpha)-1}$. A coplanar mask has $\alpha=\pi$. A vertical mask wall has $\alpha=\pi/2$, so the flux at its foot is finite. For a step of 0.10 µm the computed logarithmic slope between 0.01 and 0.025 µm is $-0.014$ on the grid; a conformal map of the step gives $-0.017$. Both are close to the predicted zero. At 1 µm the flux is 1.049 times the coplanar value. Halving the grid cells shifts the steady flux and flux ratios at 1 µm, and the edge rates for finite $k_s$, by at most 1.25%; the slope at the foot was not part of that comparison.

**Flow.** Uniform flow parallel to the edge drops out of the two-dimensional problem; flow across it does not. If the layer has grown over a length $L=1$ cm, equating the transit time $L/(\gamma\delta)$ to $\delta^2/D$ gives a rough shear rate $\gamma=DL/\delta^3=120$ s⁻¹. This estimate drops a numerical factor: the Lévêque solution for a layer in shear flow has local thickness $1.86\,(DL/\gamma)^{1/3}$, which for the same $\delta$ and $L$ requires about 770 s⁻¹. Convection competes with diffusion when $\gamma x^2/D\sim1$, here at 3.5 µm for the first value and 1.4 µm for the second. The steady rates above belong to a still layer and should not be used for cross-flow at any distance. Well inside $\sqrt{D/\gamma}$ the exponent survives, but the amplitude changes. For flow from mask to crystal, a depleted layer starting at the edge has a thickness of order $(Dx/\gamma)^{1/3}=2.3$ µm at $x=1$ µm for $\gamma=120$ s⁻¹, against the length $\sqrt{\pi\delta x}=12.5$ µm in (17). Since 2.3 µm exceeds $x$, diffusion along the surface matters too and the estimate is only rough, but it indicates that the rate there can be several times higher. Flow from crystal to mask brings depleted liquid to the edge and lowers the rate.

**The real etchant.** Bromine-methanol is used to polish GaAs. Its surface rate depends on crystal orientation, the {111}Ga planes being slowest, and such planes often bound real profiles at mask edges; the model has no orientation dependence and does not describe them. A solution with one percent bromine by volume contains about 0.2 mol/L, roughly twenty times the concentration taken here. In this model the rates are proportional to $c_0$, so a stronger solution etches faster, but by (20) the flat stage is lost over a wider strip, growing as $c_0^{2/3}$ at a given early time. The surface rates are assumed values, not properties of GaAs. With the assumed $k_s=0.1$ cm/s, slow surface reaction lowers the steady rate at 1 µm by 11%; cross-flow can change it by much more, and is not included in the computed rates. The numerical output lists the remaining distances and comparisons.

## Computed results

```
D = 1.50e-05 cm2/s; c0 = 0.010 mol/L; delta = 50 um
GaAs lattice constant (rough) = 0.565 nm
GaAs molar volume = 27.15 cm3/mol
Br2 per GaAs = 3; volume etched per liquid volume = 9.051e-05
Layer diffusion time delta^2/D = 1.667 s
Early time = 0.10 s; sqrt(Dt) = 12.25 um
Gamma(3/4) = 1.2254; Gamma(3/4)/Gamma(1/4) = 0.3380
Early uniform rate far from edge = 6.25 nm/s
Early rate at 1 um: edge law 17.86, full 18.36, grid 18.37 nm/s
Early rate at 5 um: edge law 7.99, full 9.14, grid 9.14 nm/s
Early rate at 10 um: edge law 5.65, full 7.33, grid 7.33 nm/s
Early depth at 1 um = 2.577 nm
Early log slope, 0.1 to 0.5 um, grid = -0.4975
Flux ratio t=0.05 s to 0.1 s at 0.25 um, grid = 1.1926; 2^(1/4) = 1.1892
Early c/c0 on mask 5 um from edge: formula 0.5591, grid 0.5590
Early edge excess / (D c0): grid 0.4993, formula 0.5000
Steady rate far from edge = 2.715 nm/s
Steady rate at 1 um: edge law 10.833, full 11.004 nm/s
Steady rate at 5 um: edge law 4.845, full 5.230 nm/s
Steady rate at 10 um: edge law 3.426, full 3.976 nm/s
Steady rate at 50 um: edge law 1.532, full 2.776 nm/s
Steady rate at 1 um, fine grid = 11.008 nm/s
Steady log slope, 0.1 to 0.5 um, grid = -0.4983
Steady edge excess / (D c0): grid 0.4409, formula 0.4413
Depth after 5 s at 1 um = 58.3 nm
Depth after 5 s at 5 um = 27.9 nm
Depth after 5 s far away = 15.1 nm
Shift of depth at 1 um on coarser grid and steps = 0.02 %
Depth equals 10 % of x after 5 s at x = 0.70 um
Surface rate 1.0 cm/s: D/ks = 0.15 um; steady flux at 1 um / ideal = 1.054
  edge etch rate = 48.62 nm/s; cap ks*c0 = 905.1 nm/s
Surface rate 0.1 cm/s: D/ks = 1.50 um; steady flux at 1 um / ideal = 0.890
  edge etch rate = 15.41 nm/s; cap ks*c0 = 90.5 nm/s
Mask step 0.10 um: steady flux at 1 um / ideal = 1.049
Log slope at foot of mask step = -0.0143
Largest shift of these steady results on halving cells = 1.25 %
Rough shear rate = 120 1/s; cross-flow matters beyond 3.54 um
```
